# Why Neutralized Ions Give Decelerated Implants Deep Tails: verification in Python

```python
"""
Energy contamination of a decelerated ion beam.
Result under test: the fraction of arriving atoms that keep the drift energy is
  c = s10/(s10+s01) * (1-exp(-(s10+s01)*Nd)) * exp(-s01*Ng)
s10, s01 : neutralization and re-ionization cross sections (cm^2)
Nd, Ng   : gas exposure of the drift and of the retarding gap (cm^-2)
Without re-ionization c = 1-exp(-s10*Nd).
Also tested: counted ion fraction, neutrals born in the gap, the estimate of c
from the current loss, and the depth of the tail at a given concentration.
Model parameters are round values chosen for illustration.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

# Beam line: position 0 is the exit of the last bend
drift_energy, final_energy = 3000.0, 500.0        # eV
drift_len, gap_len, post_len = 60.0, 5.0, 15.0    # cm
gap_end = drift_len + gap_len
path_len = gap_end + post_len
base_p, outgas_p, decay_len = 2e-6, 1e-5, 30.0    # Torr, Torr, cm
gas_temp = 300.0                                 # K
s10, s01 = 5e-16, 2e-16                          # cm^2
per_torr = const.torr / (const.k * gas_temp) * 1e-6   # cm^-3 per Torr


def pressure(s):
    return base_p + outgas_p * np.exp(-(path_len - s) / decay_len)


def torr_cm(a, b):
    """Closed-form pressure integral from a to b."""
    return base_p * (b - a) + outgas_p * decay_len * (
        np.exp(-(path_len - b) / decay_len)
        - np.exp(-(path_len - a) / decay_len))


def fast_fraction(nd, ng, capture, strip):
    total = capture + strip
    return capture / total * -np.expm1(-total * nd) * np.exp(-strip * ng)


def retarding_energy(s):
    return (drift_energy - final_energy) * np.clip(
        (s - drift_len) / gap_len, 0.0, 1.0)


def fly(density, max_density, capture, strip, count, rng):
    """Null-collision flight: local density only, force only on ions."""
    place = np.zeros(count)
    charged = np.ones(count, dtype=bool)
    kinetic = np.full(count, drift_energy)
    rate = max_density * max(capture, strip)
    active = np.arange(count)
    while active.size:
        old = place[active]
        new = np.minimum(old + rng.exponential(1 / rate, active.size), path_len)
        work = retarding_energy(new) - retarding_energy(old)
        kinetic[active] -= charged[active] * work
        place[active] = new
        active = active[new < path_len]
        sigma = np.where(charged[active], capture, strip)
        chance = density(place[active]) * sigma / rate
        hit = rng.random(active.size) < chance
        charged[active[hit]] = ~charged[active[hit]]
    return charged, kinetic


def close(sample, expected, count):
    error = np.sqrt(expected * (1 - expected) / count)
    return abs(sample - expected) < 5 * error


# Exposures and their check by quadrature
pd = torr_cm(0, drift_len)
pg = torr_cm(drift_len, gap_end)
pp = torr_cm(gap_end, path_len)
for value, a, b in ((pd, 0, drift_len), (pg, drift_len, gap_end),
                    (pp, gap_end, path_len)):
    numeric = quad(pressure, a, b, epsabs=0, epsrel=1e-11)[0]
    assert abs(value / numeric - 1) < 1e-9
nd, ng, npost = (x * per_torr for x in (pd, pg, pp))
ntot = nd + ng + npost

rng = np.random.default_rng(12345)
count = 400000

# Thick gas with re-ionization
boost = 300.0
charged, kinetic = fly(lambda s: boost * per_torr * pressure(s),
                       boost * per_torr * pressure(path_len),
                       s10, s01, count, rng)
mc_thick = np.mean(kinetic > drift_energy - 1e-6)
th_thick = fast_fraction(boost * nd, boost * ng, s10, s01)
assert close(mc_thick, th_thick, count)

# Thinner gas without re-ionization
boost1 = 50.0
charged, kinetic = fly(lambda s: boost1 * per_torr * pressure(s),
                       boost1 * per_torr * pressure(path_len),
                       s10, 0.0, count, rng)
fast = kinetic > drift_energy - 1e-6
middle = (~fast) & (kinetic > final_energy + 1e-6)
xd, xg, xt = (boost1 * s10 * n for n in (nd, ng, ntot))
mc_fast, mc_ions = fast.mean(), charged.mean()
assert close(mc_fast, -np.expm1(-xd), count)
assert close(middle.mean(), np.exp(-xd) * -np.expm1(-xg), count)
assert close(mc_ions, np.exp(-xt), count)
from_current = 1 - mc_ions ** (nd / ntot)
assert abs(from_current - mc_fast) < 0.004

# Same exposure placed only before or only after the gap
control_exposure = 0.2 / s10
before_density = control_exposure / drift_len
after_density = control_exposure / post_len
q_before, k_before = fly(lambda s: before_density * (s < drift_len),
                         before_density, s10, 0.0, count, rng)
q_after, k_after = fly(lambda s: after_density * (s > gap_end),
                       after_density, s10, 0.0, count, rng)
fast_before = np.mean(k_before > drift_energy - 1e-6)
fast_after = np.mean(k_after > drift_energy - 1e-6)
neutral_after = np.mean(~q_after)
assert close(fast_before, -np.expm1(-0.2), count)
assert fast_after == 0 and close(neutral_after, -np.expm1(-0.2), count)

# Example in thin gas
c = -np.expm1(-s10 * nd)
c_two_way = fast_fraction(nd, ng, s10, s01)
gap_neutrals = np.exp(-s10 * nd) * -np.expm1(-s10 * ng)
counted_dose = 1e15                              # cm^-2
total_dose = counted_dose * np.exp(s10 * ntot)
bare_c = -np.expm1(-s10 * base_p * drift_len * per_torr)
gauge_c = -np.expm1(-s10 * pressure(path_len) * drift_len * per_torr)

# Depth profile, lengths in nm and concentration in cm^-3
slow_depth, slow_width = 4.0, 2.5
fast_depth, fast_width = 15.0, 8.0
threshold = 1e18
chan_part, chan_decay = 0.05, 4.0
diffusion_width = 3.0


def profile(z, part, spread=0.0, chan=0.0):
    slow = norm.pdf(z, slow_depth, np.hypot(slow_width, spread))
    deep = norm.pdf(z, fast_depth, np.hypot(fast_width, spread))
    tail = np.exp(-z / chan_decay) / chan_decay
    return total_dose * 1e7 * ((1 - part - chan) * slow + part * deep
                               + chan * tail)


def contour(part, spread=0.0, chan=0.0):
    """Deepest point at which the profile equals the threshold."""
    z = np.linspace(0, 120, 12001)
    last = np.flatnonzero(profile(z, part, spread, chan) > threshold)[-1]
    return brentq(lambda x: np.log(profile(x, part, spread, chan) / threshold),
                  z[last], z[last + 1])


c_star = np.sqrt(2 * np.pi) * fast_width * 1e-7 * threshold / total_dose
law_depth = fast_depth + fast_width * np.sqrt(2 * np.log(c / c_star))
clean_depth, tail_depth = contour(0.0), contour(c)
assert abs(tail_depth - law_depth) < 0.05
half_star, twice_star = contour(c_star / 2), contour(2 * c_star)
assert half_star - clean_depth < 1.0
assert twice_star - clean_depth > 5.0
limit_torr_cm = -np.log1p(-c_star) / (s10 * per_torr)

# Sizes of neglected effects
bend_radius, half_aperture = 50.0, 5.0           # cm


def miss(angle):
    return (np.tan(angle) * (drift_len + bend_radius * np.sin(angle))
            - bend_radius * (1 - np.cos(angle)) - half_aperture)


bend_angle = brentq(miss, 0.0, 0.5)
bend_extra = bend_radius * bend_angle * pressure(0.0) / pd
energy_defect = 10.0                             # eV, rough
low_c, high_c = (-np.expm1(-f * s10 * nd) for f in (0.5, 2.0))

print(f"drift, final energy: {drift_energy:.0f}, {final_energy:.0f} eV")
print(f"drift, gap, post length: {drift_len:.0f}, {gap_len:.0f}, {post_len:.0f} cm")
print(f"base, outgas pressure: {base_p:.1e}, {outgas_p:.1e} Torr")
print(f"outgas decay length: {decay_len:.0f} cm; gas: {gas_temp:.0f} K")
print(f"s10, s01: {s10:.1e}, {s01:.1e} cm^2")
print(f"gas density per Torr: {per_torr:.4e} cm^-3")
print(f"pressure at bend exit, wafer: {pressure(0.0):.3e}, {pressure(path_len):.3e} Torr")
print(f"drift pressure integral: {pd:.4e} Torr cm")
print(f"gap, post integrals: {pg:.3e}, {pp:.3e} Torr cm")
print(f"drift exposure Nd: {nd:.4e} cm^-2")
print(f"gap exposure Ng: {ng:.3e} cm^-2")
print(f"total exposure: {ntot:.4e} cm^-2")
print(f"contaminated fraction c: {100*c:.4f} %")
print(f"c, thin-gas estimate s10*Nd: {100*s10*nd:.4f} %")
print(f"c without outgassing: {100*bare_c:.4f} %")
print(f"c from wafer pressure x drift length: {100*gauge_c:.3f} %")
print(f"counted ion fraction I/I0: {np.exp(-s10*ntot):.5f}")
print(f"Nd/Ntot: {nd/ntot:.4f}")
print(f"counted dose: {counted_dose:.2e} cm^-2")
print(f"excess of total over counted dose: {100*np.expm1(s10*ntot):.3f} %")
print(f"full-energy dose: {c*total_dose:.3e} cm^-2")
print("-- Monte Carlo checks")
print(f"particles per run: {count}")
print(f"gas x{boost:.0f}, two-way, fast: MC {mc_thick:.4f}, formula {th_thick:.4f}")
print(f"gas x{boost1:.0f}, one-way, fast: MC {mc_fast:.4f}, formula {-np.expm1(-xd):.4f}")
print(f"same run, ions: MC {mc_ions:.4f}, formula {np.exp(-xt):.4f}")
print(f"same run, c from current: {from_current:.4f}")
print(f"gas only before gap: fast {fast_before:.4f}")
print(f"gas only after gap: fast {fast_after:.4f}, neutral {neutral_after:.4f}")
print("-- depth profile")
print(f"slow depth, width: {slow_depth:.1f}, {slow_width:.1f} nm")
print(f"fast depth, width: {fast_depth:.1f}, {fast_width:.1f} nm")
print(f"threshold concentration: {threshold:.1e} cm^-3")
print(f"takeover fraction c*: {100*c_star:.4f} %")
print(f"drift exposure limit for c*: {limit_torr_cm:.3e} Torr cm")
print(f"contour, clean beam: {clean_depth:.2f} nm")
print(f"contour, contaminated: {tail_depth:.2f} nm; law {law_depth:.2f} nm")
print(f"contour at c*/2, 2c*: {half_star:.2f}, {twice_star:.2f} nm")
print("-- neglected effects")
print(f"re-ionization changes c by {100*(c_two_way/c-1):.3f} % of c")
print(f"gap neutrals: {100*gap_neutrals:.4f} % of atoms, {gap_neutrals/c:.3f} of c")
print(f"bend radius, half aperture: {bend_radius:.0f}, {half_aperture:.0f} cm")
print(f"end of bend adds {100*bend_extra:.2f} % to drift exposure")
print(f"energy defect {energy_defect:.0f} eV: {100*energy_defect/drift_energy:.2f} % of drift energy")
print(f"1 degree divergence, straight flight: {path_len*np.tan(np.radians(1)):.2f} cm at wafer")
print(f"Gaussian outside target, slow: {100*norm.cdf(-slow_depth/slow_width):.1f} %")
print(f"Gaussian outside target, fast: {100*norm.cdf(-fast_depth/fast_width):.1f} %")
print(f"channelled part (slow atoms only), decay: {100*chan_part:.0f} %, {chan_decay:.0f} nm")
print(f"clean contour with channelling: {contour(0.0, chan=chan_part):.2f} nm")
print(f"contaminated, with channelling: {contour(c, chan=chan_part):.2f} nm")
print(f"anneal broadening: {diffusion_width:.0f} nm")
print(f"contours then, clean, contaminated: {contour(0.0, diffusion_width):.2f}, {contour(c, diffusion_width):.2f} nm")
print(f"s10 halved: c {100*low_c:.4f} %, contour {contour(low_c):.2f} nm")
print(f"s10 doubled: c {100*high_c:.4f} %, contour {contour(high_c):.2f} nm")
print("tests ok")
```

Printed output:

```
drift, final energy: 3000, 500 eV
drift, gap, post length: 60, 5, 15 cm
base, outgas pressure: 2.0e-06, 1.0e-05 Torr
outgas decay length: 30 cm; gas: 300 K
s10, s01: 5.0e-16, 2.0e-16 cm^2
gas density per Torr: 3.2188e+16 cm^-3
pressure at bend exit, wafer: 2.695e-06, 1.200e-05 Torr
drift pressure integral: 2.5318e-04 Torr cm
gap, post integrals: 3.793e-05, 1.480e-04 Torr cm
drift exposure Nd: 8.1494e+12 cm^-2
gap exposure Ng: 1.221e+12 cm^-2
total exposure: 1.4136e+13 cm^-2
contaminated fraction c: 0.4066 %
c, thin-gas estimate s10*Nd: 0.4075 %
c without outgassing: 0.1929 %
c from wafer pressure x drift length: 1.152 %
counted ion fraction I/I0: 0.99296
Nd/Ntot: 0.5765
counted dose: 1.00e+15 cm^-2
excess of total over counted dose: 0.709 %
full-energy dose: 4.095e+12 cm^-2
-- Monte Carlo checks
particles per run: 400000
gas x300, two-way, fast: MC 0.5446, formula 0.5439
gas x50, one-way, fast: MC 0.1845, formula 0.1843
same run, ions: MC 0.7022, formula 0.7023
same run, c from current: 0.1844
gas only before gap: fast 0.1795
gas only after gap: fast 0.0000, neutral 0.1813
-- depth profile
slow depth, width: 4.0, 2.5 nm
fast depth, width: 15.0, 8.0 nm
threshold concentration: 1.0e+18 cm^-3
takeover fraction c*: 0.1991 %
drift exposure limit for c*: 1.238e-04 Torr cm
contour, clean beam: 13.61 nm
contour, contaminated: 24.56 nm; law 24.56 nm
contour at c*/2, 2c*: 14.04, 24.42 nm
-- neglected effects
re-ionization changes c by -0.106 % of c
gap neutrals: 0.0608 % of atoms, 0.149 of c
bend radius, half aperture: 50, 5 cm
end of bend adds 4.28 % to drift exposure
energy defect 10 eV: 0.33 % of drift energy
1 degree divergence, straight flight: 1.40 cm at wafer
Gaussian outside target, slow: 5.5 %
Gaussian outside target, fast: 3.0 %
channelled part (slow atoms only), decay: 5 %, 4 nm
clean contour with channelling: 19.34 nm
contaminated, with channelling: 25.91 nm
anneal broadening: 3 nm
contours then, clean, contaminated: 18.54, 24.73 nm
s10 halved: c 0.2035 %, contour 16.80 nm
s10 doubled: c 0.8116 %, contour 28.41 nm
tests ok
```
